Dear colleague, the height fluctuations you record along a solid-melt interface determine its stiffness, and the stiffness of a few differently cut ribbons determines the cubic anisotropy of the interfacial free energy. Here is the derivation, from the premises to a worked case.

## 1. Premises and conventions

The interface is a ribbon of length $W$ along $x$ and thickness $b$ along $y$. Its height above a flat reference plane is $h(x)$. I assume the following.

1. The height does not vary across the thickness, and it is periodic in $x$ with period $W$.
2. Solid and melt coexist at temperature $T$, so moving the interface costs no bulk free energy. Gravity and elastic strain are left out.
3. The interface has a free energy $\gamma$ per unit of true area, which depends on the local orientation and not on curvature.
4. Slopes are small: terms beyond second order in $h'=dh/dx$ are dropped.
5. The fluctuations are classical and in equilibrium, with weight $e^{-F/k_BT}$ and a uniform measure in the heights.

The interface normal stays in the plane spanned by $x$ and the mean normal. Let $\theta$ be its angle in that plane, $\theta_0$ the angle of the mean normal, and primes on $\gamma$ derivatives with respect to $\theta$. The **stiffness** is

$$\Gamma(\theta_0)=\gamma(\theta_0)+\gamma''(\theta_0),$$

and I assume $\Gamma>0$.

## 2. The energy of a rippled ribbon

A piece $dx$ of the ribbon has true area $b\sqrt{1+h'^2}\,dx$, and its normal is turned by $\varphi=\arctan h'$. Hence

$$F=b\int_0^W \gamma(\theta_0+\arctan h')\sqrt{1+h'^2}\,dx .$$

To second order, $\arctan h'=h'$ and $\sqrt{1+h'^2}=1+\tfrac12h'^2$. The integrand becomes

$$\left(\gamma+\gamma'h'+\tfrac12\gamma''h'^2\right)\left(1+\tfrac12h'^2\right)
=\gamma+\gamma'h'+\tfrac12(\gamma+\gamma'')h'^2 ,$$

with $\gamma$ and its derivatives taken at $\theta_0$. The linear term integrates to $\gamma'\,[h(W)-h(0)]=0$ by periodicity. Therefore

$$F=bW\gamma(\theta_0)+\frac{b\,\Gamma}{2}\int_0^W h'^2\,dx .$$

The two parts of the stiffness have separate origins: $\gamma$ comes from the added area, $\gamma''$ from the changed orientation.

## 3. The fluctuation spectrum

I use the Fourier convention

$$h(x)=\sum_{q\neq0}h_q e^{iqx},\qquad q=\frac{2\pi m}{W},\qquad m=\pm1,\dots,\pm M .$$

The mean height is set to zero, and $\gamma$ is understood as the free energy after averaging over waves shorter than $W/M$. Since $h$ is real, $h_{-q}=h_q^*$. Different plane waves are orthogonal over the period, so

$$\int_0^W h'^2dx=W\sum_{q\neq0}q^2|h_q|^2 ,\qquad
F-bW\gamma(\theta_0)=\frac{bW\Gamma}{2}\sum_{q\neq0}q^2|h_q|^2 .$$

The terms $q$ and $-q$ are equal. With $h_q=u_q+iv_q$ for $q>0$, the energy is

$$F-bW\gamma(\theta_0)=bW\Gamma\sum_{q>0}q^2\,(u_q^2+v_q^2).$$

The change from heights to the variables $u_q,v_q$ is linear, so its Jacobian is constant and cancels from averages. Each variable then has an independent Gaussian weight $e^{-Au^2}$ with $A=bW\Gamma q^2/k_BT$, for which

$$\langle u^2\rangle=\frac{\int_{-\infty}^{\infty}u^2e^{-Au^2}du}{\int_{-\infty}^{\infty}e^{-Au^2}du}=\frac1{2A}.$$

Adding the equal contributions of $u_q$ and $v_q$ gives

$$\boxed{\;\langle|h_q|^2\rangle=\frac{k_BT}{bW\,(\gamma+\gamma'')\,q^2}\;}$$

If you plot $k_BT/(bW\langle|h_q|^2\rangle)$ against $q^2$, the slope is $\Gamma$. The same spectrum gives the mean square slope, because $q^2$ cancels in every term:

$$\langle h'^2\rangle=\sum_{q\ne0}q^2\langle|h_q|^2\rangle=\frac{2M\,k_BT}{bW\Gamma}.$$

This lets you check premise 4 on your own ribbon.

## 4. The cubic form of the free energy

Let $\mathbf n=(n_1,n_2,n_3)$ be the unit normal along the cube axes. I take as a further premise the two-parameter form

$$\gamma(\mathbf n)=\gamma_0\left[1+\epsilon_1\left(S-\tfrac35\right)+\epsilon_2\left(3S+66P-\tfrac{17}{7}\right)\right],$$

$$S=n_1^4+n_2^4+n_3^4,\qquad P=n_1^2n_2^2n_3^2 .$$

The constants make $\gamma_0$ the average over all orientations. On the unit sphere $n_3=z$ is uniformly distributed between $-1$ and $1$, so $\langle z^4\rangle=1/5$ and $\langle S\rangle=3/5$. With azimuth $\phi$,

$$\langle P\rangle=\langle z^2(1-z^2)^2\rangle\,\langle\cos^2\phi\,\sin^2\phi\rangle=\frac{8}{105}\cdot\frac18=\frac1{105},$$

and $3\cdot\tfrac35+\tfrac{66}{105}=\tfrac{17}{7}$. Both brackets average to zero.

**Tilt in the (001) plane.** Put $\mathbf n=(\cos\theta,\sin\theta,0)$, with $\theta$ measured from [100]. Then $P=0$ and $S=\cos^4\theta+\sin^4\theta=\tfrac34+\tfrac14\cos4\theta$. Insertion gives a fourfold law,

$$\gamma(\theta)=\bar\gamma\,(1+\epsilon_4\cos4\theta),$$

$$\bar\gamma=\gamma_0\left(1+\tfrac{3}{20}\epsilon_1-\tfrac{5}{28}\epsilon_2\right),\qquad
\bar\gamma\,\epsilon_4=\tfrac14\gamma_0(\epsilon_1+3\epsilon_2).$$

Here $\bar\gamma$ is the average within the plane, which in general differs from $\gamma_0$. Two derivatives of $\cos4\theta$ give a factor $-16$, and adding $\gamma$ itself leaves $-15$:

$$\Gamma(\theta)=\bar\gamma\,(1-15\,\epsilon_4\cos4\theta).$$

For $\bar\gamma>0$ this is positive at every angle if $|\epsilon_4|<1/15$.

**Ribbon A:** face (100), long axis [010], thin axis [001]. At $\theta=0$,

$$\Gamma_A=\bar\gamma-15\bar\gamma\epsilon_4
=\gamma_0\left[1+\left(\tfrac3{20}-\tfrac{15}4\right)\epsilon_1-\left(\tfrac5{28}+\tfrac{45}4\right)\epsilon_2\right],$$

$$\boxed{\;\Gamma_A=\gamma_0\left[1-\tfrac{18}{5}\epsilon_1-\tfrac{80}{7}\epsilon_2\right]\;}$$

**Ribbon B:** face (110), long axis $[1\bar10]$, thin axis [001]. At $\theta=\pi/4$ the cosine is $-1$, so

$$\Gamma_B=\bar\gamma+15\bar\gamma\epsilon_4=\gamma_0\left[1+\tfrac{39}{10}\epsilon_1+\tfrac{155}{14}\epsilon_2\right].$$

## 5. From spectra to anisotropy

Ribbons A and B give $\bar\gamma=(\Gamma_A+\Gamma_B)/2$ and

$$\epsilon_4=\frac{\Gamma_B-\Gamma_A}{15\,(\Gamma_A+\Gamma_B)} .$$

If both have the same $T$, $b$, $W$ and $q$, the ratio of their spectra is $\rho=\langle|h_q|^2\rangle_A/\langle|h_q|^2\rangle_B=\Gamma_B/\Gamma_A$. Then

$$\epsilon_4=\frac{\rho-1}{15(\rho+1)} .$$

The lengths and the temperature have dropped out. The method is sensitive because the free energies of the two faces differ by $\gamma_A-\gamma_B=2\epsilon_4\bar\gamma$, while their stiffnesses differ by $\Gamma_A-\Gamma_B=-30\epsilon_4\bar\gamma$. The difference is 15 times larger in magnitude and has the opposite sign.

Two stiffnesses cannot fix the three unknowns $\gamma_0,\epsilon_1,\epsilon_2$. A third ribbon, tilted in another plane, supplies the missing equation.

**Ribbon C:** face (110), long axis [001], thin axis $[1\bar10]$. Let $\alpha$ be the tilt from [110] towards [001], so $\mathbf n=(\cos\alpha/\sqrt2,\ \cos\alpha/\sqrt2,\ \sin\alpha)$ and

$$S=\tfrac12\cos^4\alpha+\sin^4\alpha=\tfrac12-\alpha^2+\dots,\qquad
P=\tfrac14\cos^4\alpha\,\sin^2\alpha=\tfrac14\alpha^2+\dots$$

At $\alpha=0$ this means $S=\tfrac12$, $S''=-2$, $P=0$ and $P''=\tfrac12$. The coefficient of $\epsilon_1$ in the stiffness is $\tfrac12-\tfrac35-2=-\tfrac{21}{10}$. That of $\epsilon_2$ is $\tfrac32-\tfrac{17}7-6+33=\tfrac{365}{14}$. Thus

$$\Gamma_C=\gamma_0\left[1-\tfrac{21}{10}\epsilon_1+\tfrac{365}{14}\epsilon_2\right].$$

With $D_1=\Gamma_B-\Gamma_A=\gamma_0\left(\tfrac{15}2\epsilon_1+\tfrac{45}2\epsilon_2\right)$ and $D_2=\Gamma_C-\Gamma_A=\gamma_0\left(\tfrac32\epsilon_1+\tfrac{75}2\epsilon_2\right)$, elimination gives

$$\gamma_0\epsilon_1=\frac{5D_1-3D_2}{33},\qquad
\gamma_0\epsilon_2=\frac{5D_2-D_1}{165},$$

$$\gamma_0=\Gamma_A+\tfrac{18}5\gamma_0\epsilon_1+\tfrac{80}7\gamma_0\epsilon_2 .$$

Division by $\gamma_0$ then yields $\epsilon_1$ and $\epsilon_2$.

## 6. A worked case: a model for copper wiring metal

Consider a cubic model metal, set up with copper wiring in mind, that follows the fourfold law in its (001) plane. I assume a coexistence temperature of 1350 K, an in-plane mean $\bar\gamma$ of 0.2 J/m² and $\epsilon_4$ = 0.01. The numbers below therefore belong to the model and are not measured properties of copper. Ribbons A and B both have $W$ = 40 nm and $b$ = 2 nm, and I assume that modes up to $M$ = 6 are retained.

The stiffnesses follow from $\bar\gamma(1\mp15\epsilon_4)$, and the longest wave has $q=2\pi/W$ = 0.157 nm⁻¹:

| Quantity | Ribbon A, face (100) | Ribbon B, face (110) |
|---|---|---|
| Free energy $\gamma$ (J/m²) | 0.202 | 0.198 |
| Stiffness $\Gamma$ (J/m²) | 0.170 | 0.230 |
| Mean square amplitude of the longest wave (nm²) | 0.0555 | 0.0411 |
| Mean square slope | 0.0164 | 0.0122 |

To check premise 4, insert the root-mean-square slope of each ribbon into the full integrand of section 2. Its increase over the flat value agrees with $\tfrac12\Gamma h'^2$ within 1 percent on both faces.

The (100) face has the higher free energy and the lower stiffness, so it fluctuates more. The ratio of the two spectra is $\rho$ = 1.35, whereas the ratio of the free energies is 1.02. Putting $\rho$ into the formula of section 5 returns $\epsilon_4$ = 0.0100.